# How Fast Coble Creep Relaxes Oxide Stress, and Its Grain-Size Scaling

## Question

An oxide scale on a thick metal substrate carries an in-plane stress of 300 MPa at 1373 K. Its grains are equiaxed, about 500 nm across, and matter moves along the grain boundaries. How long does the stress take to relax at constant temperature, and how does that time change with grain size?

## Answer

### What has to relax

Take tension as positive, and let the in-plane stress $\sigma$ be the same in both directions. The scale surface is free, so the mean stress normal to the scale is zero. Hooke's law for an isotropic solid then gives the in-plane elastic strain

$$\varepsilon_{\rm el}=\frac{\sigma-\nu\sigma}{E}=\frac{\sigma}{M},\qquad M=\frac{E}{1-\nu},$$

where $E$ is Young's modulus, $\nu$ Poisson's ratio and $M$ the biaxial modulus.

The thick substrate holds the total in-plane strain fixed. With no further growth strain, $\dot\varepsilon_{\rm el}+\dot\varepsilon_{\rm cr}=0$, where $\varepsilon_{\rm cr}$ is the creep strain. Hence

$$\dot\sigma=-M\dot\varepsilon_{\rm cr}. \tag{1}$$

The strain to be exchanged is small: $\sigma/M$ is below $10^{-3}$ here. What remains is to find the creep rate that a given stress produces.

### How stress drives matter along a boundary

Let $\sigma_n$ be the normal stress on a boundary. When one formula unit of oxide, of volume $\Omega_m$, is inserted there, the adjoining grains move apart and the traction does work $\Omega_m\sigma_n$. The chemical potential of inserted oxide is therefore $\mu=\mu_0-\Omega_m\sigma_n$, and matter flows towards larger tension.

An oxide moves as ions. Let a formula unit contain $n_i$ ions of species $i$, with boundary diffusivity $D_i$, in a boundary of width $\delta$. The number crossing unit length of boundary line per unit time is

$$J_i=-\frac{\delta D_i}{kT}\frac{n_i}{\Omega_m}\nabla\eta_i ,$$

where $\eta_i$ is the electrochemical potential. To deposit oxide of fixed composition, the fluxes must satisfy $J_i=n_iJ$, so that

$$-\nabla\eta_i=\frac{kT\,\Omega_m}{\delta D_i}J .$$

Multiply by $n_i$ and sum. The electrical terms cancel because a formula unit is neutral, so $\sum_i n_i\nabla\eta_i=\nabla\mu=-\Omega_m\nabla\sigma_n$. The volume flux $\mathbf j=\Omega_m\mathbf J$ is therefore

$$\mathbf j=\frac{1}{R}\nabla\sigma_n,\qquad R=\frac{kT}{\Omega_m}\sum_i\frac{n_i}{\delta D_i}. \tag{2}$$

If one species, with $n_s$ ions per formula unit, is much slower than the others, its term dominates:

$$R=\frac{kT}{\omega\,\delta D_b},\qquad \omega=\frac{\Omega_m}{n_s}.$$

Here $D_b$ is the boundary diffusivity of the slow ion and $\omega$ is the oxide volume per slow ion, not per formula unit.

Where flux converges, oxide is deposited and the boundary opens. If boundaries are perfect sources and sinks, the opening rate is

$$v_n=-\nabla\!\cdot\mathbf j=-\frac{1}{R}\nabla^2\sigma_n. \tag{3}$$

### From boundary flux to creep rate

Model the grains as stacked cubes of edge $d$, with boundaries that slide freely. For this step the grains are rigid, so each face opens uniformly. Let $z$ be normal to the scale. The two in-plane directions creep equally, and volume is conserved, so the faces normal to $x,y,z$ open at rates

$$v,\quad v,\quad -2v,\qquad v=d\,\dot\varepsilon_{\rm cr}.$$

Force balance sets their mean normal stresses to $\sigma,\sigma,0$. There are three faces per cube, since each of the six is shared by two cubes. The power supplied per cube is thus $2\sigma v d^2$.

This power is dissipated by diffusion. Integrating by parts over the faces,

$$\sum\int v_n\sigma_n\,dA=\sum\int\mathbf j\cdot\nabla\sigma_n\,dA=\sum\int R\,j^2\,dA\equiv P .$$

The edge terms vanish because $\sigma_n$ is continuous at an edge and the fluxes entering it add to zero. Hence $2\sigma vd^2=P$. Two trial fields now bracket $P$ without solving (3).

**Lower bound on the rate.** Let $\mathbf j'$ be any flux with the required deposition rates and balanced edges. Its difference $\mathbf g=\mathbf j'-\mathbf j$ has zero divergence and balanced edges. The cross term $2\int R\,\mathbf j\cdot\mathbf g\,dA=2\int\nabla\sigma_n\cdot\mathbf g\,dA$ then sums to zero by the same integration by parts, which leaves

$$\sum\int Rj'^2dA=P+\sum\int Rg^2dA\ge P.$$

With coordinates measured from the cube centre, choose

- on the $x$ and $y$ faces, $\mathbf j'=-vz\,\hat{\mathbf z}$;
- on the $z$ faces, $\mathbf j'=v(x\hat{\mathbf x}+y\hat{\mathbf y})$.

The negative divergences are $v,v,-2v$, as required. At an edge between an $x$ and a $z$ face, the outflows $-vd/2$ and $+vd/2$ cancel; the $y$–$z$ edges behave likewise, and nothing reaches the $x$–$y$ edges. Since $\int z^2dA=d^4/12$ over a face,

$$P\le Rv^2d^4\left(\frac1{12}+\frac1{12}+\frac2{12}\right)=\frac{Rv^2d^4}{3}.$$

Setting $P=2\sigma vd^2$ for positive $\sigma$ and $v$ gives $v\ge6\sigma/(Rd^2)$.

**Upper bound on the rate.** For any function $\phi$ continuous across the edges, $\sum\int v_n\phi\,dA=\sum\int\mathbf j\cdot\nabla\phi\,dA$. The Cauchy–Schwarz inequality gives

$$\left(\sum\int v_n\phi\,dA\right)^2\le P\,\frac1R\sum\int|\nabla\phi|^2dA,$$

where the gradient is taken within each face. Choose $\phi=x^2+y^2-2z^2$. Its mean is

$$\frac{d^2}{4}+\frac{d^2}{12}-\frac{2d^2}{12}=\frac{d^2}{6}$$

on an $x$ or $y$ face and $d^2/12+d^2/12-2d^2/4=-d^2/3$ on a $z$ face. The left-hand sum is therefore

$$vd^2\left(\frac{d^2}{6}+\frac{d^2}{6}+\frac{2d^2}{3}\right)=vd^4.$$

On an $x$ face $|\nabla\phi|^2=4y^2+16z^2$, which integrates to $20d^4/12$. A $y$ face gives the same, and a $z$ face gives $8d^4/12$. The total is $4d^4$, so $P\ge Rv^2d^4/4$ and $v\le8\sigma/(Rd^2)$.

Together,

$$\dot\varepsilon_{\rm cr}=\frac vd=\frac{C\sigma}{Rd^3},\qquad 6\le C\le8. \tag{4}$$

The law is linear, so reversing the sign of the stress reverses the creep rate. A finite-element solution of (3) on the connected faces gives $C=6.29$; halving the element size from the coarser mesh changed it by less than 0.1%. This value belongs to cubes in equibiaxial stress. Another grain shape, or another definition of grain size, changes it.

### The relaxation time and its cube law

Substituting (4) into (1) gives $\dot\sigma=-\sigma/\tau$, with solution $\sigma=\sigma_0e^{-t/\tau}$ and

$$\boxed{\tau=\frac{Rd^3}{CM}=\frac{(1-\nu)\,kT\,d^3}{C\,E\,\omega\,\delta D_b}}. \tag{5}$$

The three powers of $d$ have two origins. Diffusion across a face of width $d$ makes the opening rate proportional to $d^{-2}$ at fixed stress. Turning the opening into strain divides it by $d$ once more. This requires boundaries that are good sources and sinks. If slow attachment of ions set the opening rate instead, in proportion to the stress and independently of $d$, only the last factor would remain and $\tau$ would vary as $d$. A stiffer oxide relaxes faster because less creep strain is needed to remove a given stress.

The rigid-grain step is an approximation, since the stress along a boundary needs time to reach the profile demanded by (3). To estimate that time, consider a half-space loaded by a normal traction $p\cos qx$, with depth $s$. The stress function

$$\chi=-\frac p{q^2}(1+qs)e^{-qs}\cos qx$$

satisfies the biharmonic equation and has no surface shear. It gives

$$\sigma_{ss}=\chi_{xx}=p(1+qs)e^{-qs}\cos qx,\qquad \sigma_{xx}=\chi_{ss}=p(1-qs)e^{-qs}\cos qx.$$

In plane strain, $\varepsilon_{ss}=(1+\nu)[(1-\nu)\sigma_{ss}-\nu\sigma_{xx}]/E$. Over depth, the amplitude of $\sigma_{ss}$ integrates to $2p/q$ and that of $\sigma_{xx}$ to zero. The surface displacement amplitude is therefore $2(1-\nu^2)p/(Eq)$, and two facing grains give twice this.

Inserting oxide of thickness $w\cos qx$ thus changes the boundary stress by amplitude $-Eqw/[4(1-\nu^2)]$. By (3), $\dot w=q^2\sigma_q/R$, so the unevenness decays at the rate

$$\lambda=\frac{Eq^3}{4(1-\nu^2)R}.$$

For $q=2\pi/d$ and the parameters below, $\lambda\tau=7.9$. Redistribution is faster than relaxation, but not by a wide margin, so a correction to $C$ of order ten per cent is to be expected. The uneven stress along the faces stores extra elastic energy, which slows the long-time decay. For elastic cubes the slowest mode has $C\approx5.7$, below the rigid-grain bound of 6, and carries about nine tenths of the initial stress; the rest is lost in a fast transient.

The cube law does not depend on this approximation. Write positions as $d\mathbf X$ and inserted thickness as $dW$. Elastic stresses depend on $W$ and its distribution in $\mathbf X$, not separately on $d$, while (3) becomes

$$\frac{\partial W}{\partial t}=-\frac1{Rd^3}\nabla_X^2\sigma_n .$$

Every time in the problem therefore scales as $Rd^3/E$, provided that grain shape, $\nu$, $R$ and the ratio of scale thickness to grain size are held fixed.

### The size for 500 nm grains

The following round values are illustrative inputs for an alumina scale near 1100 °C, with the diffusivity the least certain: $E=350$ GPa, $\nu=0.25$, $\delta=1$ nm, $D_b=10^{-14}$ cm²/s and $\omega=0.014$ nm³, with oxygen taken as the slow ion. The scale is 3000 nm thick. Then $M=350/0.75=467$ GPa and, with $kT=0.1183$ eV, $R=1.354\times10^{36}$ Pa s/m³. Equation (5) gives

$$\tau=\frac{(1.354\times10^{36})(5\times10^{-7})^3}{6.29\times(4.67\times10^{11})}\ {\rm s}\approx5.8\times10^4\ {\rm s}\approx16\ {\rm h}.$$

The bounds on $C$, which hold for rigid grains, would place $\tau$ between 12.6 and 16.8 h; grain elasticity lengthens the slowest time to about 18 h, while the mean stress still reaches $1/e$ near 16 h. In this model the stress falls from 300 to 67 MPa in 24 h, and to 30 MPa in 37 h.

With temperature, $\delta D_b$ and the elastic constants fixed, changing the grain size gives:

| Grain edge (nm) | $\tau$ (h) |
|---:|---:|
| 100 | 0.13 |
| 200 | 1.0 |
| 500 | 16 |
| 1000 | 130 |
| 2000 | 1000 |

Doubling the grain size multiplies the time by eight. The entries assume several grains through the thickness, so the largest sizes require a scale thicker than 3000 nm.

### When the cube law fails: columnar grains

Suppose instead that each grain spans the scale thickness $h$, with $h\gg d$. There are then no internal horizontal boundaries to exchange matter with the vertical ones. Let the free surface be the only source or sink, held at $\sigma_n=0$ by fast surface diffusion, with capillarity neglected and the oxide–metal interface sealed.

Both sets of vertical faces open equally, so matter moves along the depth $z$. Each depth has its own stress, and (1) and (3) give

$$\dot\sigma=-M\frac{v_n}{d}=\frac{M}{Rd}\frac{\partial^2\sigma}{\partial z^2},\qquad \sigma(0)=0,\quad \left.\frac{\partial\sigma}{\partial z}\right|_{h}=0.$$

The slowest mode is $\sin(\pi z/2h)$. Its second derivative contributes $-\pi^2/4h^2$, so

$$\tau_{\rm col}=\frac{4Rdh^2}{\pi^2M}. \tag{6}$$

At fixed thickness this is linear in $d$. Two of the three powers of length now belong to the diffusion distance $h$. For $d=500$ nm and $h=3000$ nm, $\tau_{\rm col}$ is about 1500 h, some 92 times the equiaxed value. This is the slowest mode: it holds $8/\pi^2$ of the mean stress, which falls to $1/e$ in about 1160 h. If the interface were also a source or sink, the time would be four times shorter. Grain width alone therefore does not determine the relaxation time.

### How far to trust the estimate for a real scale

The modulus and oxide volume are ordinary values for alumina. The boundary diffusivity is much less certain and is sensitive to dopants. Since $\tau\propto1/D_b$, a tenfold error in $D_b$ moves 16 h to 1.6 or 160 h.

Scale growth suggests that the error could be larger still. Suppose oxygen moves along the boundaries with this constant $D_b$, driven by a chemical potential drop of about $36kT$ per ion across the scale. The thickness then follows $h^2\approx4\times36\,\delta D_bt/d$, and growing 3000 nm takes nearly $10^4$ h. Alumina scales near 1100 °C commonly reach that thickness in hundreds of hours or less. The effective diffusivity in a growing scale need not equal the one that governs creep, but a $D_b$ a hundred times larger would cut $\tau$ to about ten minutes. Temperature matters for the same reason: with an assumed activation energy of 4.5 eV, a scale 50 K cooler relaxes about four times more slowly. Real alumina scales can also contain columnar grains, which break the equiaxed assumption; for the dimensions used here, the limiting case (6) shows that this can lengthen the time by nearly two orders of magnitude.

Two further limits apply. The metal is assumed not to creep or let the scale wrinkle, which need not hold at 1373 K. Fine-grained alumina is also often reported to creep partly under interface control, with a stress exponent above one; in that case neither the exponential decay nor the cube law applies.

Other neglected effects are listed below for the same example. With the values assumed in each item, each of the first five alone changes the stress remaining at $t=\tau$ by less than a fifth; the last depends on the oxide–metal interface and can be larger:

- **Cation transport.** If cations diffuse ten times faster than oxygen, the sum in (2) for Al₂O₃ rises from $3/D_b$ to $3.2/D_b$, lengthening $\tau$ by 6.7%.
- **Lattice diffusion.** For a lattice diffusivity $D_l=10^{-20}$ cm²/s, the transport ratio $D_ld/(\delta D_b)$ is $5\times10^{-4}$, apart from a shape factor.
- **Large stress.** Initially $|\sigma|\omega/kT=0.22$. If the vacancy concentration at a compressed face varies as $e^{-|\sigma|\omega/kT}$, replacing the linear driving term $u$ by $1-e^{-u}$ lowers the initial rate by about 10%. The correction fades as the stress falls.
- **Continued growth strain.** A lateral growth strain rate $\dot g$ adds a source to (1), so the stress magnitude tends to $M\dot g\tau$ instead of zero. For $\dot g=10^{-9}$ s⁻¹ this is 27 MPa. The 37 h needed to reach 30 MPa therefore applies without growth.
- **Grain growth.** Let $d^3$ increase linearly, with $d$ rising by 10% during the initial relaxation time $\tau_0$. Then $\dot\sigma=-\sigma/(\tau_0+at)$ with $a=1.1^3-1=0.331$, and integration gives $\sigma/\sigma_0=(1+at/\tau_0)^{-1/a}$. At $t=\tau_0$ the remaining fraction is 0.42 instead of 0.37.
- **End layers.** The scale is six grains thick, so one third of its layers touch the free surface or the metal. The top layer relaxes faster than the interior. If the interface is sealed, the bottom layer exchanges matter only through its upper edges, over a path $d$ instead of $d/2$; its $C$ drops to about 2.4 and its time rises to about 40 h, so the mean stress is near 83 MPa at 24 h and reaches 30 MPa after about 48 h. If the interface conducts like a grain boundary, these become about 61 MPa and 35 h.

For equiaxed grains with these inputs, the estimate is a relaxation time of order ten hours, with the uncertainty in $D_b$ outweighing that in the cube geometry. The numerical output below lists the relaxation results for these inputs.

## Values computed for the example and the checks

```
Temperature: 1373 K
Thermal energy kT: 0.1183 eV
Young's modulus: 350 GPa
Poisson's ratio: 0.25
Biaxial modulus: 466.7 GPa
Grain edge: 500 nm
Scale thickness: 3000 nm
Boundary width: 1.0 nm
Boundary diffusivity: 1.0e-14 cm2/s
Oxide volume per oxygen ion: 0.014 nm3
Initial stress magnitude: 300 MPa
Boundary resistance R: 1.3540e+36 Pa s/m3
Lower bound on C: 6.000
Upper bound on C: 8.000
C from coarse mesh: 6.2968
C from fine mesh: 6.2932
Relaxation time tau: 5.763e+04 s
Relaxation time tau: 16.01 h
Tau with C upper bound: 12.59 h
Tau with C lower bound: 16.79 h
Stress magnitude after 24 h: 67.0 MPa
Time to one tenth of initial stress: 36.9 h
Grain-size exponent from network: 3.000000
Tau for grain edge 100 nm: 0.1281 h
Tau for grain edge 200 nm: 1.025 h
Tau for grain edge 500 nm: 16.01 h
Tau for grain edge 1000 nm: 128.1 h
Tau for grain edge 2000 nm: 1025 h
Assumed cation/oxygen diffusivity ratio: 10
Increase of tau from finite cation mobility: 6.7 %
Lattice diffusivity: 1.0e-20 cm2/s
Lattice/boundary transport scale ratio: 5.0e-04
Stress work per ion / kT: 0.222
Nonlinear rate change in compression: -10.3 %
Elastic redistribution / relaxation rate: 7.88
Assumed growth strain rate: 1.0e-09 1/s
Steady stress magnitude from growth: 26.9 MPa
Stress fraction at tau, constant grains: 0.368
Stress fraction at tau, 10 % grain growth: 0.422
Columnar-grain relaxation time: 1470 h
Columnar/equiaxed time ratio: 91.8
Grain layers through thickness: 6.0
Fraction of layers at the two ends: 0.333
Assumed activation energy: 4.50 eV
Factor in tau for 50 K cooler scale: 4.06
```
